# Depletion attraction between abrasive particles

Free polymer coils in a slurry pull abrasive particles together even when no coil sticks to a particle. For two equal hard spheres of radius $a$ and ideal coils of radius $R$ at nominal volume fraction $f$, the contact energy is

$$U_c=-kT\,f\left(1+\frac{3a}{2R}\right),$$

where $k$ is the Boltzmann constant and $T$ the temperature. The derivation counts the volume open to the coils, and a separate force calculation confirms the result.

## Premises and conventions

1. **Particles.** Two hard spheres of radius $a$ are held at centre distance $r\ge 2a$, far from the walls of a volume $V$. Contact means $r=2a$.
2. **Solvent.** The solvent is a uniform background whose free energy does not depend on $r$.
3. **Coils.** The coils do not interact with one another, so they may overlap freely. They do not adsorb. Each acts on a particle as a hard sphere of radius $R$, so a coil centre cannot come closer to a particle centre than
$$D=a+R.$$
4. **Reservoir.** The coils exchange with a particle-free polymer solution at the same temperature and coil chemical potential. The number density of coils in this reservoir is $n$.
5. **Volume fraction.** The nominal volume fraction refers to the reservoir:
$$f=\frac{4\pi R^3}{3}\,n.$$
It is nominal because overlapping coils are each counted with their full volume.
6. **Energy.** $U(r)$ is the coil contribution to the free energy of the pair, with $U=0$ at infinite separation. A negative value means attraction. Van der Waals and electric double-layer contributions are not part of $U$.

## Step 1: from free volume to energy

Let $V_f(r)$ be the volume open to coil centres. Since the coils are independent, the position integral for $N$ coils is $V_f^N$. Momentum and internal factors do not depend on position, so they can be absorbed with the chemical potential into an activity $z$ that has the dimension of inverse volume. The grand partition function is

$$\Xi(r)=\sum_{N=0}^{\infty}\frac{\left[zV_f(r)\right]^N}{N!}=e^{zV_f(r)}.$$

The terms of this sum are the weights of a Poisson distribution, so the mean number of coils is $zV_f$. In the reservoir the whole volume is open and the mean density is $n$. Hence $z=n$.

The grand potential is therefore

$$\Omega(r)=-kT\ln\Xi(r)=-nkT\,V_f(r).$$

For a reservoir of volume $V$ the same formula gives $\Omega=-nkTV$. Comparison with $\Omega=-\Pi V$ identifies the osmotic pressure as $\Pi=nkT$.

Each particle closes a sphere of radius $D$ to coil centres. When these two exclusion spheres overlap, the shared volume $V_{ov}$ must be subtracted once, not twice:

$$V_f(r)=V-2\cdot\frac{4\pi D^3}{3}+V_{ov}(r).$$

At infinite separation $V_{ov}=0$. Subtracting that reference state leaves

$$U(r)=\Omega(r)-\Omega(\infty)=-nkT\,V_{ov}(r).$$

The attraction is thus entropic: overlap of the exclusion spheres gives the coils more room.

## Step 2: the overlap volume

For $r<2D$ the overlap is a lens made of two equal spherical caps. The plane between them lies at distance $r/2$ from each particle centre. A slice of a cap at distance $x$ from the centre of its sphere is a disc of area $\pi(D^2-x^2)$. Therefore

$$V_{ov}(r)=2\int_{r/2}^{D}\pi(D^2-x^2)\,dx
=\frac{4\pi D^3}{3}-\pi D^2r+\frac{\pi r^3}{12}.$$

For $r\ge 2D$ the overlap is zero. In terms of the surface gap $g=r-2a$, the attraction therefore acts for $0\le g<2R$. Substituting $r=2a+g$ and $D=a+R$ gives the factored form

$$V_{ov}=\frac{\pi}{12}(2R-g)^2(6a+4R+g).$$

## Step 3: contact

Set $r=2a$ and $D=a+R$ in the lens formula:

$$V_{ov}(2a)=\frac{4\pi}{3}(a+R)^3-2\pi a(a+R)^2+\frac{2\pi a^3}{3}.$$

Collect the powers of $a$ and $R$:

- The coefficient of $a^3$ is $\frac{4\pi}{3}-2\pi+\frac{2\pi}{3}=0$.
- The coefficient of $a^2R$ is $4\pi-4\pi=0$.
- The coefficient of $aR^2$ is $4\pi-2\pi=2\pi$.
- The coefficient of $R^3$ is $\frac{4\pi}{3}$.

So

$$V_{ov}(2a)=2\pi aR^2+\frac{4\pi R^3}{3}
=\frac{4\pi R^3}{3}\left(1+\frac{3a}{2R}\right).$$

Multiplication by $-nkT$ and use of the definition of $f$ give

$$\boxed{U_c=-kT\,f\left(1+\frac{3a}{2R}\right)}$$

No expansion in $R/a$ was made. Under the premises above, the formula holds for any ratio of the two radii.

## Step 4: check through the osmotic force

The same energy follows from the pressure of the coils. Coil centres press on the exposed part of each exclusion sphere with pressure $\Pi=nkT$, directed towards the centre of that sphere. The part inside the neighbouring exclusion sphere receives no pressure.

Measure the polar angle $\theta$ at one particle from the direction of the other. The exposed surface runs from $\theta_0$ to $\pi$, with $\cos\theta_0=r/(2D)$. The force component towards the other particle is

$$F(r)=-\Pi\int_{\theta_0}^{\pi}2\pi D^2\cos\theta\sin\theta\,d\theta
=\Pi\,\pi D^2\sin^2\theta_0
=\Pi\,\pi\left(D^2-\frac{r^2}{4}\right).$$

This is positive for $r<2D$, so the force is attractive. It also agrees with $dU/dr=F$, since

$$\frac{dV_{ov}}{dr}=-\pi\left(D^2-\frac{r^2}{4}\right).$$

Integrating from contact to the end of the range gives

$$U_c=-\int_{2a}^{2D}F(r)\,dr
=-nkT\left(2\pi aR^2+\frac{4\pi R^3}{3}\right),$$

which is the result of Step 3.

## What the formula says about dosing

At fixed $a$, $R$ and $T$, the depth of the contact well is proportional to $f$, and hence to the concentration of free coils. The nominal volume fraction at which the depth equals $kT$ is

$$f_1=\frac{1}{1+3a/(2R)}.$$

At fixed $f$ and $a$, a smaller coil gives a deeper contact well, because $a/R$ grows. It also gives a shorter range, $2R$.

For a mass concentration $c$ of free polymer in the reservoir and a molar mass $M$, the coil density is $n=cN_A/M$, where $N_A$ is the Avogadro constant. Thus

$$f=\frac{4\pi R^3}{3}\,\frac{cN_A}{M}.$$

Polymer bound to the particles does not count towards $c$.

## Numerical illustration: polyethylene glycol in a silica slurry

Consider a model silica slurry for silicon polishing, with excess polyethylene glycol as the free polymer. The polymer is assumed to be nonadsorbing and to obey the other coil premises. The given conditions are $T$ = 298 K, particle radius $a$ = 40 nm and free-polymer concentration $c$ = 10 kg/m³ in the reservoir. The assumed coil parameters are $R$ = 5 nm and $M$ = 20 kg/mol.

1. The coil density is $n=cN_A/M$ = 3.01 × 10²³ m⁻³.
2. The nominal volume fraction is $f$ = 0.158.
3. The geometric factor is $1+3a/(2R)$ = 13.
4. The contact energy is $U_c/(kT)$ = −2.05, or $U_c$ = −52.6 meV per pair.

The attraction ends at a surface gap of $2R$ = 10 nm. At half that gap, $g=R$, the factored lens formula gives $U/(kT)$ = −0.522.

A contact well of depth $kT$ corresponds to $f_1$ = 0.0769. With the same coil parameters, this is a free-polymer concentration of 4.88 kg/m³. The given dose exceeds it, so the depletion well at contact in this model slurry is deeper than $kT$.